# The Free-Particle No-Pair Equation for an Electron in a Coulomb Field: verification in Python

```python
# Result under test: the Dirac-Coulomb problem projected with the free-particle
# projector L(p) = (E_p + c alpha.p + beta c^2)/(2 E_p) equals the equation
#   E_p phi(p) - Z/(2 pi^2) Int d3k A_p A_k [1 + K_p K_k (s.p)(s.k)]
#                                   phi(k)/|p-k|^2 = E phi(p)
# with E_p = sqrt(c^2 p^2 + c^4), A_p = sqrt((E_p + c^2)/(2 E_p)),
# K_p = c/(E_p + c^2), s = Pauli matrices, Z = charge of a fixed point nucleus.
# Hartree atomic units, electron mass 1; b_p = p K_p is the lower/upper ratio.
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import block_diag, eigh, sqrtm, toeplitz

c = 1.0 / constants.fine_structure
hartree_ev = constants.physical_constants["Hartree energy in eV"][0]
Z = 38.0

pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
                 dtype=complex)
one2 = np.eye(2)
alpha = np.array([np.kron(pauli[0], s) for s in pauli])
beta = np.kron(pauli[2], one2)


def factors(p):
    """E_p, A_p and b_p = p K_p for momentum magnitude p."""
    energy = np.sqrt(c**2 * p**2 + c**4)
    return (energy, np.sqrt((energy + c**2) / (2 * energy)),
            c * p / (energy + c**2))


def free_dirac(p):
    return c * np.einsum("i,ijk->jk", p, alpha) + beta * c**2


def spectral_projector(p):
    """Projector on positive energies from diagonalization only."""
    vectors = np.linalg.eigh(free_dirac(p))[1][:, 2:]
    return vectors @ vectors.conj().T


def spectral_frame(p):
    """Orthonormal positive-energy frame with a positive upper block."""
    projector = spectral_projector(p)
    return projector[:, :2] @ np.linalg.inv(sqrtm(projector[:2, :2]))


def overlap_formula(p, k):
    pm, km = np.linalg.norm(p), np.linalg.norm(k)
    _, ap, bp = factors(pm)
    _, ak, bk = factors(km)
    spin = np.einsum("i,ijk->jk", np.cross(p, k), pauli)
    return ap * ak * (one2 + bp * bk / (pm * km) * (p @ k * one2 + 1j * spin))


# Projector and spinor overlap against diagonalization
p_vec = c * np.array([0.7, -0.4, 1.1])
k_vec = c * np.array([-0.2, 0.9, 0.5])
e_p = factors(np.linalg.norm(p_vec))[0]
projector_formula = (e_p * np.eye(4) + free_dirac(p_vec)) / (2 * e_p)
projector_error = np.abs(projector_formula - spectral_projector(p_vec)).max()
assert projector_error < 1e-12
assert np.allclose(projector_formula @ projector_formula, projector_formula,
                   atol=1e-12)
assert abs(np.trace(projector_formula) - 2) < 1e-12
overlap_numeric = spectral_frame(p_vec).conj().T @ spectral_frame(k_vec)
overlap_error = np.abs(overlap_numeric - overlap_formula(p_vec, k_vec)).max()
assert overlap_error < 1e-11


# Low-momentum expansion: the remainder must fall as the fourth power
def expansion_remainder(scale):
    p, k = scale * p_vec, scale * k_vec
    spin = np.einsum("i,ijk->jk", np.cross(p, k), pauli)
    low = one2 * (1 - (p - k) @ (p - k) / (8 * c**2)) + 1j * spin / (4 * c**2)
    exact = spectral_frame(p).conj().T @ spectral_frame(k)
    return np.abs(exact - low).max()


remainder_ratio = expansion_remainder(0.06) / expansion_remainder(0.03)
assert abs(remainder_ratio - 16) < 0.5

# Angular reduction for s1/2: direct integration over the directions of k
p_mag, k_mag = 40.0, 90.0
frame_p = spectral_frame(np.array([0.0, 0.0, p_mag])).conj().T
cos_nodes, cos_weights = np.polynomial.legendre.leggauss(50)
angular = np.zeros((2, 2), dtype=complex)
for x, w in zip(cos_nodes, cos_weights):
    for azimuth in 2 * np.pi * np.arange(6) / 6:
        sine = np.sqrt(1 - x * x)
        k = k_mag * np.array([sine * np.cos(azimuth), sine * np.sin(azimuth), x])
        distance2 = p_mag**2 + k_mag**2 - 2 * p_mag * k_mag * x
        angular += (-Z / (2 * np.pi**2 * distance2) * w * 2 * np.pi / 6
                    * frame_p @ spectral_frame(k))
z_arg = (p_mag**2 + k_mag**2) / (2 * p_mag * k_mag)
q0_value = 0.5 * np.log((z_arg + 1) / (z_arg - 1))
q1_value = z_arg * q0_value - 1
_, a1, b1 = factors(p_mag)
_, a2, b2 = factors(k_mag)
radial_kernel = (-Z / np.pi * a1 * a2 * (q0_value + b1 * b2 * q1_value)
                 / (p_mag * k_mag))
assert np.abs(angular / radial_kernel - one2).max() < 1e-9


# Fourier transforms of Q_l(cosh t), t = ln(p/k)
def transform_q0(w):
    return np.pi * np.tanh(np.pi * w / 2) / w


def transform_q1(w):
    return np.pi * w / np.tanh(np.pi * w / 2) / (1 + w * w)


def q0_log(t):
    return 2 * np.arctanh(np.exp(-t))


def q1_log(t):
    return np.cosh(t) * q0_log(t) - 1


def cosine_integral(function, w):
    return 2 * sum(quad(lambda t: function(t) * np.cos(w * t), lo, hi,
                        limit=200)[0] for lo, hi in ((0, 1), (1, 8), (8, 30)))


for w in (0.7, 2.3):
    assert abs(cosine_integral(q0_log, w) - transform_q0(w)) < 1e-7
    assert abs(cosine_integral(q1_log, w) - transform_q1(w)) < 1e-7
q0_area, q1_area = cosine_integral(q0_log, 0), cosine_integral(q1_log, 0)
assert abs(q0_area - np.pi**2 / 2) < 1e-7 and abs(q1_area - 2) < 1e-7

gauss_nodes, gauss_weights = np.polynomial.legendre.leggauss(700)
theta = np.pi * (gauss_nodes + 1) / 2
theta_weights = np.pi * gauss_weights / 2


def solve_radial(charge, step=0.12, reach=12.0):
    """Lowest s1/2 level on a uniform grid in ln p.

    The convolution is exact for functions band-limited by the grid.
    Returns energy, kinetic part, Q0 part and Q1 part.
    """
    p = np.exp(np.arange(np.log(charge) - 11, np.log(c) + reach, step))
    energy, a, b = factors(p)
    kinetic = c**2 * p**2 / (energy + c**2)
    cosines = np.cos(np.outer(np.arange(len(p)), theta))
    omega = theta / step
    w0 = toeplitz(cosines @ (theta_weights * transform_q0(omega)) / np.pi)
    w1 = toeplitz(cosines @ (theta_weights * transform_q1(omega)) / np.pi)
    g0 = np.sqrt(p) * a
    g1 = g0 * b
    part0 = -charge / np.pi * np.outer(g0, g0) * w0
    part1 = -charge / np.pi * np.outer(g1, g1) * w1
    matrix = np.diag(kinetic) + part0 + part1
    v = eigh(matrix)[1][:, 0]
    # Scaled inverse iteration removes rounding due to the huge matrix norm
    for _ in range(3):
        level = v @ (matrix @ v)
        scale = 1 / np.sqrt(kinetic + abs(level))
        shifted = matrix - level * (1 + 1e-6) * np.eye(len(p))
        v = scale * np.linalg.solve(scale[:, None] * shifted * scale, scale * v)
        v /= np.linalg.norm(v)
    return (v @ (matrix @ v), v @ (kinetic * v), v @ (part0 @ v),
            v @ (part1 @ v))


def dirac_1s(charge):
    return -charge**2 / (1 + np.sqrt(1 - (charge / c)**2))


def solve_gaussian(charge):
    """Projected and full Dirac 1s levels, four components, position space."""
    exponents = 0.02 * charge**2 * 2.2**np.arange(25)
    total = exponents[:, None] + exponents
    product = np.outer(exponents, exponents)
    overlap = (np.pi / total)**1.5
    kinetic = 3 * product / total * overlap
    nuclear_upper = -2 * np.pi * charge / total
    nuclear_lower = -8 * np.pi * charge * product / total**2 / (4 * c**2)
    metric = block_diag(overlap, kinetic / (2 * c**2))
    free = np.block([[np.zeros_like(kinetic), kinetic], [kinetic, -kinetic]])
    nuclear = block_diag(nuclear_upper, nuclear_lower)
    norm = 1 / np.sqrt(np.diag(metric))
    metric, free, nuclear = (m * np.outer(norm, norm)
                             for m in (metric, free, nuclear))
    n = len(exponents)
    values, vectors = eigh(free, metric)
    positive = vectors[:, n:]
    projected = np.diag(values[n:]) + positive.T @ nuclear @ positive
    full = eigh(free + nuclear, metric, eigvals_only=True)[n]
    return eigh(projected, eigvals_only=True)[0], full


# Worked example and the independent four-component calculation
no_pair, kinetic_part, upper_part, lower_part = solve_radial(Z)
coarse = solve_radial(Z, step=0.16)[0]
assert abs(coarse / no_pair - 1) < 1e-8
gaussian_no_pair, gaussian_dirac = solve_gaussian(Z)
dirac = dirac_1s(Z)
# Tolerance: incompleteness of the finite Gaussian basis
assert abs(gaussian_no_pair / no_pair - 1) < 3e-5
assert abs(gaussian_dirac / dirac - 1) < 3e-5
gap = dirac - no_pair
assert gap > 0

# Bound on the charge: stable below, collapse with growing cutoff above
critical_charge = 2 * np.pi * c / (q0_area + q1_area)
assert abs(critical_charge - 2 * c / (np.pi / 2 + 2 / np.pi)) < 1e-4
below = [solve_radial(100.0, reach=r)[0] for r in (12.0, 16.0)]
above = [solve_radial(150.0, reach=r)[0] for r in (12.0, 16.0)]
assert abs(below[1] / below[0] - 1) < 1e-3
assert above[0] < 0 and above[1] / above[0] > 10


# Small-charge law for the missing coupling to negative energies
def pair_integrand(x):
    e = np.sqrt(1 + x * x)
    return 1 / (2 * e * (e + 1)**2)


pair_integral = quad(pair_integrand, 0, np.inf)[0]
assert abs(pair_integral - 1 / 6) < 1e-8


def leading_gap(charge):
    return 4 * charge**5 / (3 * np.pi * c**3)


charges = np.array([0.25, 0.5, 1.0, 2.0])
ratios = np.array([(dirac_1s(q) - solve_radial(q)[0]) / leading_gap(q)
                   for q in charges])
x = charges / c
columns = np.column_stack([np.ones(4), x * np.log(x), x, (x * np.log(x))**2])
limit_ratio = np.linalg.solve(columns, ratios)[0]
# Tolerance: higher terms neglected in the extrapolation to zero charge
assert abs(limit_ratio - 1) < 0.01

print(f"speed of light c = {c:.6f} a.u.")
print(f"nuclear charge Z = {Z:.0f}")
print(f"Z/c = {Z / c:.6f}")
for name, p in (("Z", Z), ("c", c)):
    energy, a, b = factors(p)
    print(f"at p = {name}: p = {p:.4f} a.u.")
    print(f"at p = {name}: E_p/c^2 = {energy / c**2:.6f}")
    print(f"at p = {name}: A_p = {a:.6f}")
    print(f"at p = {name}: b_p = p K_p = {b:.6f}")
print(f"projector, largest deviation = {projector_error:.1e}")
print(f"spinor overlap, largest deviation = {overlap_error:.1e}")
print(f"expansion remainder ratio on halving p = {remainder_ratio:.3f}")
print(f"Sr37+ 1s kinetic part = {kinetic_part:.5f} hartree")
print(f"Sr37+ 1s potential, upper (Q0) = {upper_part:.5f} hartree")
print(f"Sr37+ 1s potential, lower (Q1) = {lower_part:.5f} hartree")
print(f"Sr37+ 1s no-pair energy = {no_pair:.5f} hartree")
print(f"Sr37+ 1s no-pair energy = {no_pair * hartree_ev:.2f} eV")
print(f"Sr37+ 1s no-pair, Gaussian basis = {gaussian_no_pair:.5f} hartree")
print(f"Sr37+ 1s Schroedinger energy = {-Z**2 / 2:.5f} hartree")
print(f"Sr37+ 1s Dirac energy = {dirac:.5f} hartree")
print(f"Sr37+ 1s Dirac, Gaussian basis = {gaussian_dirac:.5f} hartree")
print(f"Dirac minus no-pair = {gap:.5f} hartree")
print(f"Dirac minus no-pair = {gap * hartree_ev:.2f} eV")
print(f"gap / |Dirac energy| = {100 * gap / abs(dirac):.4f} percent")
print(f"leading Z^5 estimate of gap = {leading_gap(Z):.5f} hartree")
print(f"gap / leading estimate at Z = 38: {gap / leading_gap(Z):.4f}")
for q, r in zip(charges, ratios):
    print(f"gap / leading estimate at Z = {q:.2f}: {r:.4f}")
print(f"gap / leading estimate, Z -> 0: {limit_ratio:.4f}")
print(f"pair integral = {pair_integral:.6f}")
print(f"critical charge = {critical_charge:.3f}")
print(f"Z = 100 energy, lower cutoff = {below[0]:.3f} hartree")
print(f"Z = 100 energy, higher cutoff = {below[1]:.3f} hartree")
print(f"Z = 150 energy, lower cutoff = {above[0]:.3e} hartree")
print(f"Z = 150 energy, higher cutoff = {above[1]:.3e} hartree")
print(f"nominal cutoff momentum ratio, before rounding to the grid step = {np.exp(4.0):.2f}")
print("tests ok")
```

Printed output:

```
speed of light c = 137.035999 a.u.
nuclear charge Z = 38
Z/c = 0.277299
at p = Z: p = 38.0000 a.u.
at p = Z: E_p/c^2 = 1.037735
at p = Z: A_p = 0.990867
at p = Z: b_p = p K_p = 0.136082
at p = c: p = 137.0360 a.u.
at p = c: E_p/c^2 = 1.414214
at p = c: A_p = 0.923880
at p = c: b_p = p K_p = 0.414214
projector, largest deviation = 4.4e-16
spinor overlap, largest deviation = 4.4e-16
expansion remainder ratio on halving p = 15.942
Sr37+ 1s kinetic part = 783.40939 hartree
Sr37+ 1s potential, upper (Q0) = -1498.61264 hartree
Sr37+ 1s potential, lower (Q1) = -26.06901 hartree
Sr37+ 1s no-pair energy = -741.27226 hartree
Sr37+ 1s no-pair energy = -20171.05 eV
Sr37+ 1s no-pair, Gaussian basis = -741.27217 hartree
Sr37+ 1s Schroedinger energy = -722.00000 hartree
Sr37+ 1s Dirac energy = -736.44028 hartree
Sr37+ 1s Dirac, Gaussian basis = -736.44021 hartree
Dirac minus no-pair = 4.83198 hartree
Dirac minus no-pair = 131.48 eV
gap / |Dirac energy| = 0.6561 percent
leading Z^5 estimate of gap = 13.06781 hartree
gap / leading estimate at Z = 38: 0.3698
gap / leading estimate at Z = 0.25: 0.9756
gap / leading estimate at Z = 0.50: 0.9571
gap / leading estimate at Z = 1.00: 0.9261
gap / leading estimate at Z = 2.00: 0.8760
gap / leading estimate, Z -> 0: 1.0001
pair integral = 0.166667
critical charge = 124.160
Z = 100 energy, lower cutoff = -6472.399 hartree
Z = 100 energy, higher cutoff = -6472.413 hartree
Z = 150 energy, lower cutoff = -1.304e+07 hartree
Z = 150 energy, higher cutoff = -7.699e+08 hartree
nominal cutoff momentum ratio, before rounding to the grid step = 54.60
tests ok
```
